\section*{Why a crystal leaves its facet with a three-halves power law}

\section*{The question}

A crystal in equilibrium below the roughening temperature of a facet can have a flat top that joins a curved flank without a corner. If repelling steps cost an energy quadratic in slope, the flank would start as a parabola. Why does it start as the $3/2$ power of the distance from the edge, and under which conditions?

\section*{Counting the cost of a slope}

The flank is a terraced surface. Steps of height $h$ and mean spacing $l$ give it the slope $p=h/l$ and the step density $\rho=1/l=p/h$. Let $f(p)$ be the surface free energy per unit area projected on the facet plane. A single step has free energy $\beta$ per length, so isolated steps contribute $\beta\rho=(\beta/h)p$.

Suppose neighbouring steps repel with energy $B/l^m$ per length of step. The energy per area is this times the number of steps per length:
\begin{equation}
\rho\,\frac{B}{l^m}=B\rho^{m+1}=\frac{B}{h^{m+1}}\,p^{m+1}.
\end{equation}
A quadratic term needs a $1/l$ repulsion. The elastic repulsion between like steps on an unstrained crystal falls as $1/l^2$ and gives a cubic term.

A short-range repulsion, such as $U_0e^{-l/d}$, gives no power of $p$ by this counting. At zero temperature its contribution is exponentially small at small slope, and it produces no $3/2$ law. It leads to a cubic term only through thermal wandering.

\section*{Wandering steps}

Let a step run along $y$ with position $x(y)$. A small tilt costs $\tfrac12\tilde\beta(dx/dy)^2$ per length, where $\tilde\beta$ is the step stiffness. Over a short length $a$ the displacement $\Delta$ has the Boltzmann weight $\exp[-\tilde\beta\Delta^2/(2akT)]$, a Gaussian of variance $\sigma^2=akT/\tilde\beta$. Advancing the partition function $Z(x,y)$ by $a$ averages it over $\Delta$, which adds $\tfrac12\sigma^2\partial_x^2Z$. An interaction energy $U$ per length subtracts $(aU/kT)Z$. Dividing by $a$ and multiplying by $-kT$ gives, for many steps,
\begin{equation}
-kT\,\partial_yZ=HZ,\qquad
H=-\frac{(kT)^2}{2\tilde\beta}\sum_i\partial_i^2+U .
\end{equation}
For long steps the lowest eigenvalue of $H$ dominates. It is the free energy per length in $y$, measured from that of independent steps.

\section*{Why contact does not cost a quadratic term}

Take two steps on a ring of circumference $L$ and multiply $H$ by $2\tilde\beta/(kT)^2$. With separation $r$ and a contact penalty of strength $c$, the scaled operator is $-2\partial_r^2+2c\,\delta(r)$. The lowest state is symmetric about $r=L/2$, so $\psi=\cos[k(r-L/2)]$ with eigenvalue $2k^2$. Integrating across $r=0$, where the slope changes sign, gives $\psi'(0^+)=\tfrac12c\,\psi(0)$, or
\begin{equation}
k\tan\frac{kL}{2}=\frac c2 .
\end{equation}

If $cL\ll1$, then $\tan(kL/2)\approx kL/2$ and $2k^2\approx2c/L$. The steps are uncorrelated and pay the penalty times their chance $1/L$ of meeting. If $cL\gg1$, then $k\to\pi/L$ and
\begin{equation}
2k^2\to\frac{2\pi^2}{L^2},
\end{equation}
whatever the value of $c$. The steps now avoid contact, and what they pay for is the loss of room to wander. Dividing by $L$ gives the cost per area, which varies as $\rho^2$ in the first case and $\rho^3$ in the second. Numerical diagonalization, comparing rings of length $L$ and $1.1L$, gives density powers of 2.00, 2.33 and 2.98 for $cL=0.05$, 5 and 500.

The facet edge is the dilute limit, so the cubic regime applies there. Steps that cannot cross, because crossing would make an overhang, and that may not touch correspond to $c\to\infty$.

\section*{The cubic coefficient}

Now let $N$ steps on the ring also repel as $A/d^2$ per length at distance $d$. On a ring this becomes $A(\pi/L)^2/\sin^2(\pi d/L)$, which returns to $A/d^2$ for $L\gg d$. After the same scaling the coupling is $2A\tilde\beta/(kT)^2$. Write it as $2\lambda(\lambda-1)$, so that
\begin{equation}
\lambda=\frac12\left[1+\sqrt{1+\frac{4A\tilde\beta}{(kT)^2}}\right].
\end{equation}
The larger root is taken so that $\lambda=1$ describes non-crossing steps with $A=0$. With $\theta_{ij}=\pi(x_i-x_j)/L$, try
\begin{equation}
\psi=\prod_{i<j}|\sin\theta_{ij}|^\lambda,\qquad
\partial_i\ln\psi=\frac{\lambda\pi}{L}\sum_{j\ne i}\cot\theta_{ij}.
\end{equation}
Since $\partial_i^2\psi/\psi=\partial_i^2\ln\psi+(\partial_i\ln\psi)^2$,
\begin{equation}
-\sum_i\frac{\partial_i^2\psi}{\psi}=\frac{\pi^2}{L^2}\Big[\lambda\sum_{i\ne j}\frac1{\sin^2\theta_{ij}}
-\lambda^2\sum_{i\ne j}\cot^2\theta_{ij}-\lambda^2T\Big],
\end{equation}
where $T=\sum\cot\theta_{ij}\cot\theta_{ik}$ runs over distinct $i,j,k$. Using $\cot^2\theta=1/\sin^2\theta-1$, the inverse-square terms add up to $-\lambda(\lambda-1)\sum_{i\neq j}1/\sin^2\theta_{ij}$, which the repulsion cancels. What remains is $\lambda^2(\pi/L)^2[N(N-1)-T]$.

For three angles with $\theta_{ij}+\theta_{jk}+\theta_{ki}=0$, the pairwise products of their cotangents sum to 1. In $T$ one factor of each product has its angle reversed, so each triple gives $-1$. It is counted twice, for the two orders of $j$ and $k$. Hence $T=-N(N-1)(N-2)/3$, and the scaled eigenvalue is
\begin{equation}
E=\lambda^2\frac{\pi^2}{L^2}N(N-1)\left[1+\frac{N-2}{3}\right]
=\lambda^2\frac{\pi^2N(N^2-1)}{3L^2}.
\end{equation}
The state has no zero between contacts, so it is the lowest one. For $N=2$ and $\lambda=1$ it reproduces $2\pi^2/L^2$.

For large $N$, restoring the factor $(kT)^2/(2\tilde\beta)$ and dividing by $L$ gives $\pi^2(kT)^2\lambda^2\rho^3/(6\tilde\beta)$. With $\rho=p/h$,
\begin{equation}
f(p)=f_0+\frac{\beta}{h}p+g\,p^3+\dots,\qquad
g=\frac{\pi^2(kT)^2\lambda^2}{6\tilde\beta h^3}.
\label{eq:f}
\end{equation}

Wandering and inverse-square repulsion enter at the same power because $\partial^2$ and $1/x^2$ scale alike with length. For $A=0$ the coefficient is purely entropic. For $A\tilde\beta\gg(kT)^2$, $\lambda^2\to A\tilde\beta/(kT)^2$ and $g\to\pi^2A/(6h^3)$, the energy of evenly spaced steps, since $\sum_{n\ge1}1/n^2=\pi^2/6$.

The continuum result was tested on lattice steps that move by $-1$, 0 or 1 site per row. The coefficient of $1/L^2$ from their transfer matrix agrees with the formula within 0.1\% for two to four steps at $\lambda=1$, and for two and three steps at $\lambda=2$.

\section*{From free energy to profile}

Take a crystal that is round about the facet normal, with height $z(r)$ and $p=-dz/dr$. At fixed volume, minimize $\int2\pi r\,[f(p)-2\Lambda z]\,dr$, where $2\Lambda$ is the multiplier of the volume. A change $\delta z$ makes $\delta p=-d(\delta z)/dr$. Integrating by parts gives, on the flank,
\begin{equation}
\frac{d}{dr}\left[r f'(p)\right]=2\Lambda r
\quad\Rightarrow\quad r f'(p)=\Lambda r^2+K .
\end{equation}
To find $K$, raise the whole facet, of radius $r_c$, by $\delta$. The rim costs $2\pi r_c(\beta/h)\delta$ and the volume term gains $2\Lambda\pi r_c^2\delta$. Balance requires $\beta/h=\Lambda r_c$. The slope starts from zero at the rim, where $f'=\beta/h$, so $K=0$ and
\begin{equation}
f'(p)=\Lambda r,\qquad r_c=\frac{\beta}{h\Lambda}.
\end{equation}

The multiplier follows from the height. Since $dz=-p\,dr=-p f''dp/\Lambda=d(f-pf')/\Lambda$, we have $z=(f-pf')/\Lambda$ when heights are measured from the crystal centre. The integration constant vanishes for a crystal symmetric about its mid-plane, because $f-pf'\to0$ at a smooth vertical equator. At $p=0$ this gives the facet height $z_f=f_0/\Lambda$.

Inserting Eq.~(\ref{eq:f}), the linear term cancels against $\Lambda r_c$:
\begin{equation}
3g\,p^2=\Lambda(r-r_c)\quad\Rightarrow\quad p=\sqrt{\frac{\Lambda(r-r_c)}{3g}} .
\end{equation}
Integrating the slope from the edge,
\begin{equation}
z_f-z=C\,(r-r_c)^{3/2},\qquad C=\frac23\sqrt{\frac{\Lambda}{3g}} .
\end{equation}

The linear term makes the facet and the next term shapes the flank. For a next term $p^{m+1}$, $f'-\beta/h\propto p^m$, so $p\propto(r-r_c)^{1/m}$ and the drop has exponent $1+1/m$. A quadratic term, $m=1$, would give the parabola. The cubic term stiffens the surface so weakly at small slope that the curvature diverges as $(r-r_c)^{-1/2}$ at the edge.

\section*{A copper facet}

Consider a round (111) facet on a copper crystallite at $T=900$~K. Rough typical values are a lattice constant of 0.36~nm, $f_0=10$~eV/nm$^2$, $\beta=0.8$~eV/nm and $A=0.002$~eV\,nm. The step is taken as isotropic, so $\tilde\beta=\beta$. The facet height is chosen as $z_f=5000$~nm.

The step height is $h=0.36/\sqrt3=0.208$~nm, and $kT=0.0776$~eV. Then
\begin{align}
\frac{A\tilde\beta}{(kT)^2}&=\frac{0.002\times0.8}{0.0776^2}=0.266,\qquad
\lambda=\frac{1+\sqrt{2.064}}2=1.218,\\
g&=\frac{\pi^2(0.0776)^2}{6\times0.8\times0.208^3}\,\lambda^2
=1.38\times1.48=2.04\ \mathrm{eV/nm^2}.
\end{align}
Wandering alone would give 1.38~eV/nm$^2$, and the repulsion raises this by 48\%. Further, $\Lambda=10/5000=0.002$~eV/nm$^3$, so
\begin{equation}
r_c=\frac{3.85}{0.002}\approx1920\ \mathrm{nm}=1.92\ \mu\mathrm{m},\quad
C=\frac23\sqrt{\frac{0.002}{3\times2.04}}=0.0120\ \mathrm{nm^{-1/2}} .
\end{equation}

The table compares this profile with a parabola matched to it at 30~nm.
\begin{center}
\begin{tabular}{ccccc}
$r-r_c$ (nm) & drop (nm) & parabola (nm) & slope & $l$ (nm)\\
10 & 0.38 & 0.22 & 0.057 & 3.6\\
20 & 1.08 & 0.88 & 0.081 & 2.6\\
30 & 1.98 & 1.98 & 0.099 & 2.1
\end{tabular}
\end{center}
At 10 and 20~nm the difference is less than one step height, so telling the two laws apart by height there requires averaging over step positions.

The law has a limited window. The drop reaches one step height only at $(h/C)^{2/3}=6.7$~nm, and nearer the edge the smooth profile describes only an average over step positions, not a single snapshot. Farther out, the finite width of a step can matter. If neighbouring steps must stay at least two atomic rows apart, the excluded width is about one row, $w\approx0.2$~nm, the room to wander shrinks from $L$ to $L-Nw$, and for $A=0$ the term $gp^3$ becomes $gp^3/(1-wp/h)^2$. The elastic repulsion still depends on the full distance, and it already keeps steps away from contact, so using this factor for the whole of $g$ overstates the effect. Used that way, it lowers the slope at 30~nm by 11 to 12\%, and between 7 and 30~nm the slope grows roughly as the power 0.46 of the distance instead of 0.5. A two-step estimate with the excluded width and the repulsion at the full distance gives about half of this, 6\% and a power near 0.47. Either way, a fit in this window would give a drop exponent slightly below $3/2$. If steps may come within one row of each other, $w$ is close to zero and this correction nearly disappears. Since $C\propto z_f^{-1/2}$, the inner limit grows as $z_f^{1/3}$, while the distance at which a given slope is reached grows as $z_f$. A larger crystal therefore shows the law over a wider range, provided it can still equilibrate.

\section*{Uncertain inputs and the limits of the law}

The least certain input is $A$: a tenfold larger value, with all else fixed, multiplies $C$ by 0.55. Real steps on Cu(111) are not perfectly isotropic; doubling $\tilde\beta$ at fixed $\beta$, $A$ and $T$ multiplies $C$ by 1.24. Cooling to 700~K with the step parameters held fixed multiplies it by 1.18. None of these changes alters the exponent. Gravity is smaller than the capillary pressure by a factor of about $10^{-6}$.

The assumption of equilibrium is easily broken. With the atomic volume $\Omega=0.36^3/4$~nm$^3$, the curved crystal has an excess chemical potential $2\Lambda\Omega=4.7\times10^{-5}$~eV per atom, or $6\times10^{-4}\,kT$. A copper supersaturation or undersaturation of only 0.06\% is as large as the whole capillary driving force. Under net growth or evaporation of that order, the flank need not have the equilibrium shape.

The facet radius is even harder to equilibrate. A one-layer island of radius $r$ on the facet changes the free energy by $2\pi r\beta-2\pi\Lambda hr^2$. This has its maximum at $r=r_c/2$, where it equals $\pi\beta r_c/2\approx2400$~eV. Thermal fluctuations cannot cross such a barrier, so a perfect facet of this size can neither add nor remove a layer; it needs a source of steps such as a screw dislocation. The radius $r_c$ computed above is therefore the equilibrium value, not necessarily the one observed. If the facet is trapped at another radius $r_t$ while the flank relaxes at the same $\Lambda$, then $K\neq0$. The drop still starts with the power $3/2$, but $C$ is multiplied by $\sqrt{2-r_c/r_t}$, as long as $r_t>r_c/2$.

The law also fails if steps attract strongly. For $A<-(kT)^2/(4\tilde\beta)$ the square root in $\lambda$ is no longer real, and in the dilute limit the array of separate steps assumed here is lost to step binding. Just past this threshold the bound pair is very large: for $A\tilde\beta/(kT)^2=-0.3$ with a one-row cutoff, binding wins only at spacings of thousands of atomic rows. A repulsion falling as $1/l$ and acting only between neighbouring steps would restore the quadratic term and the parabola. The remaining values are in the numerical output.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Transfer matrix / formula, coefficient of 1/L^2:
  2 steps, lambda=1: 1.0000
  3 steps, lambda=1: 0.9997
  4 steps, lambda=1: 0.9991
  2 steps, lambda=2: 1.0000
  3 steps, lambda=2: 1.0005
Power of density in contact free energy per area:
  c*L = 0.05: 2.004
  c*L = 5: 2.332
  c*L = 500: 2.985
Exponent of drop against distance, force balance at T=0:
  repulsion 1/l^1: 1.998
  repulsion 1/l^2: 1.500
  repulsion 1/l^3: 1.333
  exponential repulsion: 1.018
Cubic coefficient/A, minimised pile: 1.6396
Cubic coefficient/A, pi^2/6: 1.6449
Cu(111) inputs (rough typical values):
  lattice constant 0.36 nm, T = 900 K
  f0 = 10.0 eV/nm^2, beta = stiffness = 0.80 eV/nm
  A = 0.0020 eV nm, facet height zf = 5000 nm
Step height h = 0.2078 nm, kT = 0.07756 eV
A*stiffness/(kT)^2 = 0.2660
lambda = 1.2183, lambda^2 = 1.4843
g wandering only = 1.3774 eV/nm^2
g total = 2.0445 eV/nm^2
beta/h = 3.8490 eV/nm^2, Lam = 0.00200 eV/nm^3
Facet radius rc = 1924.5 nm = 1.925 um
Amplitude C = 0.01204 nm^(-1/2)
Excess chemical potential = 4.666e-05 eV per atom
  relative to kT: 6.016e-04
Distance nm | drop nm | parabola nm | slope | spacing nm
  10 | 0.381 | 0.220 | 0.0571 | 3.64
  20 | 1.077 | 0.879 | 0.0808 | 2.57
  30 | 1.978 | 1.978 | 0.0989 | 2.10
Drop equals one step at 6.68 nm from edge
Slope reaches 0.1 at 30.7 nm from edge
Neglected or uncertain effects:
  step width 0.220 nm: slope at 30 nm x 0.879
  stiffness doubled: C x 1.245
  A ten times larger: C x 0.552
  T = 700 K, same beta: C x 1.177
  gravity / capillary pressure: 6.9e-07
  T / rough melting point (1360 K): 0.66
\end{verbatim}
